# Counting Auger triples for biexcitons and triexcitons in a nanocrystal

## Problem

A neutral nanocrystal holds $N$ electrons in its conduction levels and $N$ holes in its valence levels. It is small enough that every carrier overlaps with every other. In an Auger event one electron recombines with one hole, and the released energy goes to a third carrier instead of a photon. If the third carrier is an electron, the event involves an electron-electron-hole triple (eeh). If it is a hole, it involves an electron-hole-hole triple (ehh).

Every eeh triple fires at the same rate $a$, and every ehh triple at the same rate $b$. Neither rate depends on $N$. A triple is unordered in its like carriers: electrons 1 and 2 with hole 1 form one triple, whichever electron recombines. The rate $a$ covers both possibilities and their interference. The excited carrier cools back before the next event.

1. Count the triples of each class for $n_e$ electrons and $n_h$ holes.
2. Find the decay rate $k_N$ of the state with $N$ pairs, and the ratio $k_3/k_2$ of triexciton to biexciton decay.
3. Take $a=2\ \mathrm{ns^{-1}}$ and $b=3\ \mathrm{ns^{-1}}$. Find both lifetimes and the time dependence of the mean pair number after three pairs are created.
4. Real triples do not all have the same rate. Find a condition under which the ratio survives.

## Hints

**Hint 1.** An eeh triple is a choice of two electrons and, independently, a choice of one hole.

**Hint 2.** For a short time $dt$, write the probability that no triple fires.

**Hint 3.** For part 3, the biexciton is fed by the triexciton while it decays itself.

**Hint 4.** For part 4, let the carriers occupy degenerate shells with all arrangements equally likely. Ask how often a given pair of electron states and a given hole state are all filled.

## Solution

### 1. The counts

Two electrons can be chosen from $n_e$ in $n_e(n_e-1)/2$ ways, and one hole from $n_h$ in $n_h$ ways. With the roles exchanged for the other class,

$$T_{eeh}=\frac{n_e(n_e-1)\,n_h}{2},\qquad T_{ehh}=\frac{n_e\,n_h(n_h-1)}{2}.$$

Counting ordered triples would double each count and halve the rate assigned to each triple, leaving the total rate unchanged.

### 2. The rates and their ratio

Let $S(t)$ be the probability that no event has happened by time $t$. During $dt$, an eeh triple stays quiet with probability $1-a\,dt$ and an ehh triple with probability $1-b\,dt$. To first order in $dt$, the product over all triples is

$$S(t+dt)=S(t)\left[1-(aT_{eeh}+bT_{ehh})\,dt\right].$$

Hence $S(t)=e^{-kt}$ with $k=aT_{eeh}+bT_{ehh}$, and the mean lifetime is $\int_0^\infty S\,dt=1/k$. Either kind of event removes one electron and one hole, because the excited carrier remains in the nanocrystal and cools.

For $n_e=n_h=N$ both counts equal $N^2(N-1)/2$, so

$$k_N=(a+b)\,\frac{N^2(N-1)}{2}.$$

The biexciton has $4\cdot1/2=2$ triples of each class, and the triexciton has $9\cdot2/2=9$. Therefore

$$\frac{k_3}{k_2}=\frac{9(a+b)}{2(a+b)}=\frac92=4.5 .$$

The triexciton rate is 4.5 times the biexciton rate. The two classes grow by the same factor, so $a/b$ cancels, provided that $a$ and $b$ are not both zero.

The factor has two parts. The number of electron-hole pairs that can recombine grows from 4 to 9, a factor $9/4$. For each such pair, the number of remaining carriers of either kind that can take up the energy grows from 1 to 2, a factor 2.

A single exciton gives $k_1=0$, since no third carrier is present. For large $N$, writing

$$k_N=\frac{a+b}{2}\,N^3\left(1-\frac1N\right)$$

shows that the rate approaches the cubic law used for bulk Auger recombination at equal electron and hole densities in a fixed volume. Applied to $N=2$ and $N=3$, the cubic law would give $(3/2)^3=3.375$. The missing factor is $(1-1/3)/(1-1/2)=4/3$. It arises because a carrier cannot serve as its own partner, a restriction that matters most when few carriers are present.

### 3. Lifetimes and the decay curve

With the given rates,

$$k_2=2\cdot2+2\cdot3=10\ \mathrm{ns^{-1}},\qquad k_3=9\cdot2+9\cdot3=45\ \mathrm{ns^{-1}},$$

so the lifetimes are $\tau_2=100$ ps and $\tau_3=22.2$ ps. As a test that the rates add, a random exponential firing time was drawn for each triple, and the earliest ended the run. The mean times were 100.1 ps and 22.2 ps.

The rates $a$ and $b$ have a direct meaning. A negative trion (two electrons, one hole) contains one eeh triple and no ehh triple, so it lives $1/a=500$ ps. A positive trion lives $1/b=333$ ps. In this model $k_2=2(a+b)$ is twice the sum of the two trion rates.

Now let three pairs be present at $t=0$, and let $P_N(t)$ be the probability of finding $N$ pairs. Then $P_3=e^{-k_3t}$, and

$$\frac{dP_2}{dt}=k_3e^{-k_3t}-k_2P_2 .$$

Multiplying by $e^{k_2t}$ turns this into $d(P_2e^{k_2t})/dt=k_3e^{-(k_3-k_2)t}$. Integrating from $P_2(0)=0$ gives

$$P_2=\frac{k_3}{k_3-k_2}\left(e^{-k_2t}-e^{-k_3t}\right)=\frac97\left(e^{-k_2t}-e^{-k_3t}\right),$$

because $k_3/(k_3-k_2)=4.5/3.5$. The mean pair number is $3P_3+2P_2+P_1$. With $P_1=1-P_2-P_3$ it becomes $1+2P_3+P_2$, or

$$\langle N\rangle=1+\frac57e^{-k_3t}+\frac97e^{-k_2t}.$$

At $t=0$ this equals 3, and its slope is $-(5k_3+9k_2)/7=-k_3$, as it must be when each event removes one pair. The slower exponential has the larger weight even though every nanocrystal began with three pairs. The factor 4.5 is thus a ratio of two decay constants, which have to be separated in such a curve.

### 4. When the individual rates differ

Let the electrons occupy a degenerate shell of $g_e$ states and the holes one of $g_h$ states, each with at least three states. Let $c_i$ remove an electron from state $i$ and $d_k$ remove a hole from state $k$. The part of the Coulomb interaction that puts an electron into an empty hot state $f$ contains the operator

$$T_f=\sum_{i,j,k}W_{f,ijk}\,c_ic_jd_k=\sum_{i<j}\sum_k A_{f,ijk}\,c_ic_jd_k,\qquad A_{f,ijk}=W_{f,ijk}-W_{f,jik}.$$

The second form uses $c_jc_i=-c_ic_j$. The difference in $A$ contains the two choices of recombining electron and their interference.

Start from a state $|n\rangle$ with definite occupations. Different sets $(ij,k)$ leave different occupations behind, so the resulting states are orthogonal and their squared amplitudes add. Fermi's golden rule, to leading order in the interaction, gives

$$\Gamma_{eeh}(n)=\sum_{\substack{i<j,\,k\\ \text{all filled}}}\gamma_{ijk},\qquad
\gamma_{ijk}=\frac{2\pi}{\hbar}\sum_f|A_{f,ijk}|^2\,\delta(E_f-E_0).$$

Here $E_f$ is the energy of the hot state and $E_0$ the energy available to the hot electron. The delta function stands for a broadened line where the hot levels are discrete. The energy $E_0$ and the set of hot states are taken to be the same for $N=2$ and $N=3$.

Now let all arrangements of the carriers in their shells be equally likely. Two given electron states are both filled with probability

$$\frac{\binom{g_e-2}{n_e-2}}{\binom{g_e}{n_e}}
=\frac{(g_e-2)!}{(n_e-2)!\,(g_e-n_e)!}\cdot\frac{n_e!\,(g_e-n_e)!}{g_e!}
=\frac{n_e(n_e-1)}{g_e(g_e-1)},$$

and a given hole state is filled with probability $n_h/g_h$. Averaging the rate gives

$$\langle\Gamma_{eeh}\rangle=\frac{n_e(n_e-1)}{g_e(g_e-1)}\,\frac{n_h}{g_h}\sum_{i<j,\,k}\gamma_{ijk}.$$

The shells contain $g_e(g_e-1)g_h/2$ possible triples. If $\bar a$ is the mean of $\gamma_{ijk}$ over them, the sum equals $\bar a\,g_e(g_e-1)g_h/2$, and the shell sizes cancel:

$$\langle\Gamma_{eeh}\rangle=\frac{n_e(n_e-1)n_h}{2}\,\bar a=T_{eeh}\,\bar a .$$

Exchanging the roles of electrons and holes gives $\langle\Gamma_{ehh}\rangle=T_{ehh}\,\bar b$. Equal rates have been replaced by mean rates, and the ratio of average rates is again $9/2$. Selection rules are allowed, since some $\gamma_{ijk}$ may vanish.

This was tested with four electron states, four hole states and random complex amplitudes. The ratio of mean rates was 4.500000, although the fastest triexciton arrangement decayed 1.61 times as fast as the slowest.

An average rate does not guarantee a single exponential. Suppose that a hole can recombine solely with the electron state of its own valley and spin, in shells of eight states. An arrangement with no matching pair is then dark. For two pairs the dark fraction is $\binom62/\binom82=15/28=53.6\%$, and for three pairs it is $\binom53/\binom83=10/56=17.9\%$. The average rates still have the ratio 4.5, but they describe the whole decay only if carriers change valley and spin fast compared with the Auger lifetimes. Without such mixing, the average gives just the initial rate of an evenly populated ensemble.

### The model beside a real nanocrystal

As an example, take a PbSe nanocrystal about 5 nm across, which emits in the infrared. The rates chosen above serve as rough illustrative values for it, not as a fit to a measurement. The band edges of PbSe lie in four equivalent valleys, which with two spin states give eightfold lowest shells. Three electrons and three holes therefore fit into the lowest shells, as part 4 requires. In a volume of 65.4 nm³, three electrons correspond to a density of $4.6\times10^{19}\ \mathrm{cm^{-3}}$.

Several neglected effects can be sized with rough inputs at 300 K:

- **Radiative decay.** With a single-exciton lifetime of 1000 ns, each of the $N^2$ electron-hole pairs adds $0.001\ \mathrm{ns^{-1}}$. The ratio becomes $45.009/10.004=4.499$.
- **Higher levels.** The next shell, of P type, has three times as many states. If it lies 150 meV higher, with $k_BT=25.85$ meV, it holds about 0.9% of the population of each carrier type in a one-carrier estimate. With three carriers of a type, a carrier finds only 6 of the 8 low states free, and the share rises by about $8/6$ to 1.2%.
- **Cooling.** A cooling time of 2 ps is 9% of $\tau_3$, the mean wait before the first event, and 2% of $\tau_2$, the mean wait between the first event and the second. Treating the carriers as cooled is fair here, but not perfect, especially if they are created hot.
- **Valley splitting.** Let two states of each shell lie 20 meV below the other six, with the strict valley-spin matching described above, and let the two low electron states be the partners of the two low hole states. The ratio of thermal average rates falls to 4.34. If each carrier occupied the states independently of the others, the mean number of matching pairs would scale as $N^2$, each with $N-1$ possible third carriers per class, and the ratio would stay at 4.5. The shortfall therefore comes from Pauli exclusion within the split shell. Its sign depends on the level order: if the low electron states are not the partners of the low hole states, the ratio rises above 4.5 instead. Its size grows with the splitting measured against $k_BT$. For matched low states and a splitting much larger than $k_BT$, the biexciton has 2 matching pairs with 1 third carrier per class, the triexciton has $2+1/6$ matching pairs on average with 2 third carriers per class, and the ratio tends to $13/6\approx2.17$.

Coulomb shifts of the levels, which change the energy of the hot carrier with $N$, have not been sized. With the inputs chosen here, a stray charge moves the ratio more than radiative decay or the 20 meV splitting at 300 K, as Variation 1 shows. A larger valley splitting or a lower temperature can reverse that order.

For light amplification the count is unfavourable. With evenly filled eightfold shells and no Coulomb shifts, absorption and stimulated emission balance when both shells are half full, at $N=4$. There are then 24 triples of each class, so $k_4=24\cdot5=120\ \mathrm{ns^{-1}}$ and the lifetime is 8.3 ps. The 2 ps cooling time is no longer small beside it.

## Variation 1: one extra electron

*The nanocrystal carries one additional electron. How does the ratio change?*

Set $n_e=N+1$ and $n_h=N$. The general counts become

$$T_{eeh}=\frac{N^2(N+1)}2,\qquad T_{ehh}=\frac{(N+1)N(N-1)}2 .$$

They are 6 and 3 for $N=2$, and 18 and 12 for $N=3$. Hence

$$\frac{k_3'}{k_2'}=\frac{18a+12b}{6a+3b}=\frac{6a+4b}{2a+b}.$$

The two classes no longer grow by the same factor, so $a/b$ matters. The ratio is 3 when $b=0$ and 4 when $a=0$, and it lies between these values otherwise. For the example, $k_2'=12+9=21\ \mathrm{ns^{-1}}$ and $k_3'=36+36=72\ \mathrm{ns^{-1}}$, which gives 3.43.

Both decays are faster than in the neutral nanocrystal, but the biexciton gains more in proportion. The final state also differs: one pair plus the extra electron is a negative trion, which still decays by the Auger process in 500 ps.

## Variation 2: shells that hold two carriers

*The lowest electron and hole shells, of S type, have two states each. The third electron and the third hole must enter P levels. Every triple containing at least one P carrier has its rate multiplied by $r$. Find the ratio.*

The biexciton contains S carriers alone, so $k_2=2(a+b)$ as before. In the triexciton, the electrons are S, S, P and the holes are S, S, P. An eeh triple without a P carrier needs the one SS electron pair and one of two S holes, which gives 2 triples. The other $9-2=7$ contain a P carrier. The ehh class has the same numbers by symmetry, so

$$\frac{k_3}{k_2}=\frac{(a+b)(2+7r)}{2(a+b)}=\frac{2+7r}{2}.$$

Equal rates, $r=1$, restore 4.5. If the P carriers took no part, $r=0$, the triexciton would decay at the biexciton rate. For $r=0.5$ the ratio is 2.75, and for $r>1$ it exceeds 4.5. The averaging argument of part 4 does not help here, because a twofold shell cannot hold the third carrier. In this model, with one factor $r$ for all triples containing a P carrier, the value 4.5 requires $r=1$.

The numerical output below lists the main inputs and results; the remaining numbers follow from them by the short arithmetic shown in the text.

## Numbers as computed

```
COUNTS (number of triples)
N = 1: eeh 0, ehh 0
N = 2: eeh 2, ehh 2
N = 3: eeh 9, ehh 9
N = 4: eeh 24, ehh 24
Bulk cubic law, ratio (3/2)^3: 3.375
FOCK-SPACE TEST (4 electron and 4 hole states)
Mean rate ratio, triexciton/biexciton: 4.500000
Largest/smallest triexciton microstate rate: 1.61
EXAMPLE INPUTS (rough, PbSe nanocrystal)
Rate per eeh triple a: 2.0 1/ns
Rate per ehh triple b: 3.0 1/ns
Diameter: 5.0 nm
Temperature: 300 K
Thermal energy kT: 25.85 meV
Radiative lifetime of one exciton: 1000 ns
Carrier cooling time: 2.0 ps
S-P shell spacing: 150 meV
Splitting inside S shell: 20 meV
EXAMPLE RESULTS
Volume: 65.4 nm^3
Electron density with three excitons: 4.58e+19 cm^-3
Negative trion lifetime: 500.0 ps
Positive trion lifetime: 333.3 ps
Biexciton rate: 10.0 1/ns
Triexciton rate: 45.0 1/ns
Biexciton lifetime: 100.0 ps
Triexciton lifetime: 22.2 ps
Rate ratio: 4.500
Sampled biexciton lifetime: 100.1 ps
Sampled triexciton lifetime: 22.2 ps
NEGLECTED EFFECTS
Ratio with radiative decay added: 4.4991
Cooling time / triexciton lifetime: 0.090
Thermal P-shell fraction per carrier: 0.90 %
Ratio, strict matching, no splitting: 4.500
Ratio, strict matching, split S shell: 4.341
Dark biexciton microstates, strict matching: 53.6 %
Dark triexciton microstates, strict matching: 17.9 %
Biexciton rate with extra electron: 21.0 1/ns
Triexciton rate with extra electron: 72.0 1/ns
Ratio with extra electron: 3.429
Relative rate r of triples with a P carrier: 0.5
Ratio for twofold shells at this r: 2.750
```
